# Why luminescence does not halve when kBT equals the activation energy: verification in Python

```python
"""Thermal quenching of luminescence.
Result under test: I/I0 = 1/(1 + C exp(-E/(kB T))), C = A/k0, so that
half intensity occurs at T_half = E/(kB ln C), not at kB T = E.
E: barrier (eV); A: escape prefactor (1/ns); k0: constant decay rate (1/ns),
radiative plus background loss; T: temperature (K).
Yields are computed by propagating a master equation in time and are
compared with the closed formulas. Parameters: rough InGaAs/GaAs dot regime.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

KB = const.k / const.e          # eV/K
BARRIER = 0.050                 # eV
K_RAD = 1.0                     # 1/ns
PREFACTOR = 1.0e4               # 1/ns
RATIO = PREFACTOR / K_RAD


def photon_yield(T, barrier=BARRIER, k_rad=K_RAD, prefactor=PREFACTOR,
                 k_bg=0.0, k_cap=0.0, k_loss=1.0):
    """Photons per carrier placed in the dot, counted over 200 ns.
    States: dot, reservoir, emitted photon, lost carrier."""
    k_esc = prefactor * np.exp(-barrier / (KB * T))
    M = np.zeros((4, 4))
    M[:, 0] = [-(k_rad + k_bg + k_esc), k_esc, k_rad, k_bg]
    M[:, 1] = [k_cap, -(k_cap + k_loss), 0.0, k_loss]
    return expm(200.0 * M)[2, 0]


def temperature_at(fraction, signal, reference=1.0):
    return brentq(lambda T: signal(T) / reference - fraction, 20.0, 400.0)


def law(T, ratio=RATIO):
    return 1.0 / (1.0 + ratio * np.exp(-BARRIER / (KB * T)))


def half_formula(ratio):
    return BARRIER / (KB * np.log(ratio))


# Quenching law and half temperature
T_equal = BARRIER / KB
T_half = half_formula(RATIO)
for T in (30.0, 50.0, 63.0, 77.0, 100.0, 300.0, T_equal):
    assert abs(photon_yield(T) - law(T)) < 1e-7
T_half_num = temperature_at(0.5, photon_yield)
assert abs(T_half_num - T_half) < 1e-4
assert abs(T_half_num - 63.0) < 0.5
assert photon_yield(T_equal) < 1e-3

# Special ratios: C = e gives half at kB T = E; C = 1 never gets to half
yield_e = photon_yield(T_equal, prefactor=np.e * K_RAD)
yield_1 = photon_yield(T_equal, prefactor=K_RAD)
assert abs(yield_e - 0.5) < 1e-7
assert photon_yield(1e5, prefactor=K_RAD) > 0.5

# Ratio changed tenfold either way
T_ratio = {}
for c in (1e3, 1e5):
    T_ratio[c] = temperature_at(
        0.5, lambda T: photon_yield(T, prefactor=c * K_RAD))
    assert abs(T_ratio[c] - half_formula(c)) < 1e-4

# Constant background loss enters through the total low-temperature rate
k_bg = 3.0
yield_cold = photon_yield(5.0, k_bg=k_bg)
T_bg = temperature_at(0.5, lambda T: photon_yield(T, k_bg=k_bg), yield_cold)
assert abs(yield_cold - K_RAD / (K_RAD + k_bg)) < 1e-7
assert abs(T_bg - half_formula(PREFACTOR / (K_RAD + k_bg))) < 1e-4

# Shape of the drop: 90 % and 10 % points, logarithmic slope
T_frac = {}
for f in (0.9, 0.1):
    T_frac[f] = temperature_at(f, photon_yield)
    T_f = BARRIER / (KB * (np.log(RATIO) - np.log(1 / f - 1)))
    assert abs(T_frac[f] - T_f) < 1e-4
h = 1e-3
slope = (np.log(photon_yield(T_half * np.exp(h)))
         - np.log(photon_yield(T_half * np.exp(-h)))) / (2 * h)
assert abs(slope + 0.5 * np.log(RATIO)) < 1e-3

# Barrier and ratio recovered from the computed yields
T_data = np.linspace(40.0, 100.0, 13)
y_data = np.array([photon_yield(T) for T in T_data])
fit = np.polyfit(1 / T_data, np.log(1 / y_data - 1), 1)
E_fit, C_fit = -fit[0] * KB, np.exp(fit[1])
assert abs(E_fit - BARRIER) < 1e-6 and abs(C_fit / RATIO - 1) < 1e-3

# Recapture: only a fraction p of the escaped carriers is lost
T_recap = {}
for p in (0.5, 0.1, 0.01):
    k_cap = 1.0 / p - 1.0       # with k_loss = 1/ns
    T_recap[p] = temperature_at(
        0.5, lambda T: photon_yield(T, k_cap=k_cap))
    assert abs(T_recap[p] - half_formula(p * RATIO)) < 1e-4

# Steady pumping of a single-occupancy dot (empty, full)
PUMP = 0.01                     # 1/ns


def steady_emission(T, pump=PUMP):
    out = K_RAD + PREFACTOR * np.exp(-BARRIER / (KB * T))
    M = np.array([[-pump, out], [pump, -out]])
    return K_RAD * expm(200.0 * M)[1, 0]


cold_emission = steady_emission(5.0)
T_pump = temperature_at(0.5, steady_emission, cold_emission)
assert abs(T_pump - half_formula(PREFACTOR / (K_RAD + PUMP))) < 1e-4
weak = 1e-6
assert abs(steady_emission(70.0, weak) / weak - photon_yield(70.0)) < 1e-3

# Gaussian spread of barriers, no transfer between dots
SPREAD = 0.005                  # eV
u = np.linspace(-6.0, 6.0, 49)
weights = np.exp(-u**2 / 2)
weights /= weights.sum()


def ensemble_yield(T):
    return sum(w * photon_yield(T, barrier=BARRIER + SPREAD * x)
               for w, x in zip(weights, u))


T_ens = {f: temperature_at(f, ensemble_yield) for f in (0.9, 0.5, 0.1)}
assert abs(T_ens[0.5] - T_half) < 1e-4
assert T_ens[0.1] - T_ens[0.9] > T_frac[0.1] - T_frac[0.9]

# Temperature-dependent rates
T_rad = temperature_at(
    0.5, lambda T: photon_yield(T, k_rad=K_RAD * 10.0 / T))
T_pre = temperature_at(
    0.5, lambda T: photon_yield(T, prefactor=PREFACTOR * T / 300.0))
assert T_rad < T_half < T_pre

# Electron tunnelling through a triangular barrier in a field: rough WKB
# estimate for the ground level, with the attempt rate set equal to A. The true
# prefactor can be more than ten times larger, which lowers the critical field.
# Heat-assisted tunnelling is left out; it can lower the half temperature even
# where tunnelling from the ground level is negligible.
MASS_RATIO = 0.067
mass = MASS_RATIO * const.m_e
E_J = BARRIER * const.e


def wkb_exponent(field):        # field in V/m
    return 4 * np.sqrt(2 * mass) * E_J**1.5 / (3 * const.hbar * const.e * field)


F_test = 1.0e6                  # 10 kV/cm
width = BARRIER / F_test        # m
momentum = np.sqrt(2 * mass * E_J)
# The profile is integrated in dimensionless form, so that the absolute
# error target of the quadrature is meaningful.
profile = quad(lambda s: np.sqrt(1 - s), 0, 1)[0]
wkb_num = 2 * width * momentum * profile / const.hbar
assert abs(wkb_num / wkb_exponent(F_test) - 1) < 1e-6
k_tunnel = PREFACTOR * np.exp(-wkb_num)
F_crit = brentq(lambda F: PREFACTOR * np.exp(-wkb_exponent(F)) - K_RAD,
                1e5, 1e7)
assert k_tunnel < 1e-3 * K_RAD

print(f"barrier E = {BARRIER*1e3:.1f} meV")
print(f"radiative rate = {K_RAD:.1f} 1/ns")
print(f"escape prefactor A = {PREFACTOR:.0f} 1/ns")
print(f"ratio C = {RATIO:.0f}, ln C = {np.log(RATIO):.4f}")
print(f"kB = {KB*1e3:.6f} meV/K")
print(f"temperature where kB T = E: {T_equal:.1f} K")
print(f"half temperature, formula: {T_half:.2f} K")
print(f"half temperature, master equation: {T_half_num:.2f} K")
print(f"kB T at half temperature = {KB*T_half*1e3:.3f} meV")
print(f"Boltzmann factor at half temperature = {np.exp(-BARRIER/(KB*T_half)):.3e}")
for T in (30.0, 50.0, 77.0, 100.0, 300.0):
    print(f"I/I0 at {T:.0f} K = {photon_yield(T):.3e}")
print(f"I/I0 at kB T = E: {photon_yield(T_equal):.3e}")
print(f"I/I0 at kB T = E if C = e: {yield_e:.4f}")
print(f"I/I0 at kB T = E if C = 1: {yield_1:.4f}")
for c, T in T_ratio.items():
    print(f"half temperature for C = {c:.0f}: {T:.2f} K")
print(f"90 % point = {T_frac[0.9]:.2f} K, 10 % point = {T_frac[0.1]:.2f} K")
print(f"d ln I/d ln T at half intensity = {slope:.3f}")
print(f"Arrhenius fit: E = {E_fit*1e3:.3f} meV, C = {C_fit:.1f}")
print(f"background loss {k_bg:.1f} 1/ns: cold yield = {yield_cold:.3f}")
print(f"background loss: half temperature = {T_bg:.2f} K")
for p, T in T_recap.items():
    print(f"loss probability {p:.2f}: half temperature = {T:.2f} K")
print(f"pump rate {PUMP:.2f} 1/ns: half temperature = {T_pump:.2f} K")
print(f"barrier spread (standard deviation) = {SPREAD*1e3:.1f} meV")
print(f"with spread: half temperature = {T_ens[0.5]:.2f} K")
print(f"with spread: 90 % = {T_ens[0.9]:.2f} K, 10 % = {T_ens[0.1]:.2f} K")
print(f"radiative rate as 1/T, 1 per ns at 10 K: half at {T_rad:.2f} K")
print(f"prefactor as T, 10000 per ns at 300 K: half at {T_pre:.2f} K")
print(f"electron mass ratio for tunnelling = {MASS_RATIO:.3f}")
print(f"WKB exponent at {F_test/1e5:.0f} kV/cm = {wkb_num:.2f}")
print(f"WKB tunnelling rate (attempt rate set to A) at {F_test/1e5:.0f} kV/cm = {k_tunnel:.2e} 1/ns")
print(f"field where this WKB estimate equals the emission rate = {F_crit/1e5:.1f} kV/cm")
print("all assertions hold")
```

Printed output:

```
barrier E = 50.0 meV
radiative rate = 1.0 1/ns
escape prefactor A = 10000 1/ns
ratio C = 10000, ln C = 9.2103
kB = 0.086173 meV/K
temperature where kB T = E: 580.2 K
half temperature, formula: 63.00 K
half temperature, master equation: 63.00 K
kB T at half temperature = 5.429 meV
Boltzmann factor at half temperature = 1.000e-04
I/I0 at 30 K = 1.000e+00
I/I0 at 50 K = 9.164e-01
I/I0 at 77 K = 1.578e-01
I/I0 at 100 K = 3.204e-02
I/I0 at 300 K = 6.913e-04
I/I0 at kB T = E: 2.718e-04
I/I0 at kB T = E if C = e: 0.5000
I/I0 at kB T = E if C = 1: 0.7311
half temperature for C = 1000: 84.00 K
half temperature for C = 100000: 50.40 K
90 % point = 50.86 K, 10 % point = 82.73 K
d ln I/d ln T at half intensity = -4.605
Arrhenius fit: E = 50.000 meV, C = 10000.0
background loss 3.0 1/ns: cold yield = 0.250
background loss: half temperature = 74.16 K
loss probability 0.50: half temperature = 68.12 K
loss probability 0.10: half temperature = 84.00 K
loss probability 0.01: half temperature = 125.99 K
pump rate 0.01 1/ns: half temperature = 63.07 K
barrier spread (standard deviation) = 5.0 meV
with spread: half temperature = 63.00 K
with spread: 90 % = 48.71 K, 10 % = 84.90 K
radiative rate as 1/T, 1 per ns at 10 K: half at 53.31 K
prefactor as T, 10000 per ns at 300 K: half at 74.25 K
electron mass ratio for tunnelling = 0.067
WKB exponent at 10 kV/cm = 19.77
WKB tunnelling rate (attempt rate set to A) at 10 kV/cm = 2.60e-05 1/ns
field where this WKB estimate equals the emission rate = 21.5 kV/cm
all assertions hold
```
